# In-plane edge mass of a thin InGaAs film with nonparabolic bands: verification in Python

```python
# Result under test: in a hard-wall film of thickness L whose band obeys
#   E (1 + alpha E) = hbar^2 k^2 / (2 m),
# the lowest subband has in-plane edge mass m (1 + 2 alpha E1)
#   = m sqrt(1 + 4 alpha g1),  g1 = hbar^2 pi^2 / (2 m L^2).
# E: energy above the bulk conduction edge (eV); k: wave number (1/nm);
# m: bulk edge mass (free-electron masses); alpha: nonparabolicity (1/eV).
# Independent road: diagonalization of coupled conduction (s) and valence (p)
# envelopes on a staggered grid, with s = 0 at the walls.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

C = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # hbar^2/2m0, eV nm^2
M_BULK, ALPHA, WIDTH = 0.041, 1.24, 5.0


def kane_energy(gamma, alpha=ALPHA):
    return (np.sqrt(1 + 4 * alpha * gamma) - 1) / (2 * alpha)


def film_energy(k, width=WIDTH, n=1):
    return kane_energy(C * (k**2 + (n * np.pi / width)**2) / M_BULK)


def edge_mass(energy, k=0.05):
    """Mass from the k^2 coefficient of energy(k), k^4 term removed."""
    slope = (16 * energy(k) - energy(2 * k) - 15 * energy(0.0)) / (12 * k**2)
    return C / slope


def grid_levels(k, width=WIDTH, alpha=ALPHA, cells=200, field=0.0):
    """Conduction levels of the coupled s, p_x, p_z equations (field in V/nm)."""
    gap = 1 / alpha
    coupling = np.sqrt(C * gap / M_BULK)
    h = width / cells
    ns = cells - 1
    diff = np.zeros((cells, ns))
    idx = np.arange(ns)
    diff[idx, idx] = 1 / h
    diff[idx + 1, idx] = -1 / h
    nodes = (idx + 1) * h - width / 2
    mids = (np.arange(cells) + 0.5) * h - width / 2
    ham = np.zeros((2 * ns + cells, 2 * ns + cells))
    ham[idx, ns + idx] = coupling * k
    ham[ns + idx, idx] = coupling * k
    ham[2 * ns:, :ns] = coupling * diff
    ham[:ns, 2 * ns:] = coupling * diff.T
    diagonal = np.concatenate([field * nodes, field * nodes - gap,
                               field * mids - gap])
    ham[np.diag_indices_from(ham)] += diagonal
    levels = np.linalg.eigvalsh(ham)
    return levels[levels > 0]


# Main result against the grid
g1 = C * np.pi**2 / (M_BULK * WIDTH**2)
e1 = kane_energy(g1)
m_par = M_BULK * (1 + 2 * ALPHA * e1)
m_conf = M_BULK * (1 + ALPHA * e1)
m_over = M_BULK * (1 + 2 * ALPHA * g1)
levels0 = grid_levels(0.0)
m_grid = edge_mass(lambda k: grid_levels(k)[0])
m_coarse = edge_mass(lambda k: grid_levels(k, cells=100)[0])
m_conf_grid = C * np.pi**2 / (WIDTH**2 * levels0[0])
e2 = film_energy(0.0, n=2)
assert abs(levels0[0] / e1 - 1) < 1e-4
assert abs(levels0[1] / e2 - 1) < 2e-4
assert abs(m_grid / m_par - 1) < 1e-4
assert abs(m_grid / (M_BULK * np.sqrt(1 + 4 * ALPHA * g1)) - 1) < 1e-4
assert abs(m_conf_grid / m_conf - 1) < 1e-4
assert abs(grid_levels(0.4)[0] / film_energy(0.4) - 1) < 1e-4
assert round(m_grid, 3) == 0.069
assert m_conf_grid < m_grid < m_over

# Limits: no nonparabolicity, and a wide film, both return the bulk mass
m_parabolic = edge_mass(lambda k: grid_levels(k, alpha=1e-3)[0])
m_wide = edge_mass(lambda k: grid_levels(k, width=50.0)[0], k=0.01)
assert abs(m_parabolic / M_BULK - 1) < 2e-3
assert abs(m_wide / M_BULK - 1) < 2e-2

# Thickness changes of 0.3 nm
m_thin = edge_mass(lambda k: film_energy(k, width=4.7))
m_thick = edge_mass(lambda k: film_energy(k, width=5.3))
assert m_thin > m_par > m_thick


# Finite barriers: s and s'/mass continuous, even ground state
def barrier_energy(k, height, m_bar):
    def mismatch(e):
        kz = np.sqrt(max(M_BULK * e * (1 + ALPHA * e) / C - k**2, 0.0))
        kappa = np.sqrt(m_bar * (height - e) / C + k**2)
        return (m_bar * kz * np.sin(kz * WIDTH / 2)
                - kappa * M_BULK * (1 + ALPHA * e) * np.cos(kz * WIDTH / 2))
    return brentq(mismatch, kane_energy(C * k**2 / M_BULK), film_energy(k),
                  xtol=1e-14, rtol=1e-14)


barriers = [("semiconductor-like", 0.5, 0.075), ("oxide-like", 2.3, 0.3)]
m_high = edge_mass(lambda k: barrier_energy(k, 1e8, 0.3))
assert abs(m_high / m_par - 1) < 1e-3

# Transverse field
FIELD_MV_CM = 0.5
field = FIELD_MV_CM * 0.1  # V/nm
e_field = grid_levels(0.0, field=field)[0]
m_field = edge_mass(lambda k: grid_levels(k, field=field)[0])
m_field_coarse = edge_mass(lambda k: grid_levels(k, cells=100, field=field)[0])
assert abs(m_field / m_field_coarse - 1) < 3e-4

# Fuller band: split-off valence band, and a free-electron term in the
# conduction band only. With the bulk mass fixed, this choice implies a Kane
# energy of 19.3 eV; a larger one would give a heavier in-plane mass.
GAP, SPLIT = 0.74, 0.33
p2_third = C * (1 / M_BULK - 1) / (2 / GAP + 1 / (GAP + SPLIT))


def full_band(k2):
    def balance(e):
        return e - C * k2 - p2_third * k2 * (2 / (e + GAP)
                                             + 1 / (e + GAP + SPLIT))
    return brentq(balance, 0.0, 5.0, xtol=1e-14, rtol=1e-14)


kz2 = (np.pi / WIDTH)**2
m_full = edge_mass(lambda k: full_band(k**2 + kz2))
e_full = full_band(kz2)
g_small = 0.002
e_small = full_band(g_small * M_BULK / C)
alpha_full = (g_small - e_small) / e_small**2
assert abs(edge_mass(lambda k: full_band(k**2), k=0.01) / M_BULK - 1) < 1e-3

# Filling of the lowest subband
TEMP, DENSITY = 300.0, 5e12  # K, 1/cm^2
kt = const.k * TEMP / const.e
n_nm = DENSITY * 1e-14


def mass_at(e):
    return M_BULK * (1 + 2 * ALPHA * e)


def filled(fermi, weight=lambda e: 1.0):
    return quad(lambda e: weight(e) * mass_at(e) / (2 * np.pi * C)
                * expit((fermi - e) / kt), e1, e1 + 1.2, limit=200)[0]


fermi = brentq(lambda mu: filled(mu) - n_nm, e1 - 0.5, e1 + 0.6)
m_mean = filled(fermi, mass_at) / n_nm
n_from_k = quad(lambda k: k / np.pi * expit((fermi - film_energy(k)) / kt),
                0, 2.0, limit=200)[0]
assert abs(n_from_k / n_nm - 1) < 1e-5

# L valleys: ellipsoid axis along [111], film normal along [001]
L_OFFSET, ML, MT = 0.5, 1.2, 0.13
axis = np.ones(3) / np.sqrt(3)
inverse_mass = np.eye(3) / MT + (1 / ML - 1 / MT) * np.outer(axis, axis)
l_edge = L_OFFSET + C * inverse_mass[2, 2] * np.pi**2 / WIDTH**2

print(f"hbar^2/(2 m0) = {C:.6f} eV nm^2")
print(f"bulk edge mass = {M_BULK:.3f} m0")
print(f"alpha = {ALPHA:.2f} 1/eV; effective gap 1/alpha = {1/ALPHA:.4f} eV")
print(f"film thickness = {WIDTH:.1f} nm; pi/L = {np.pi/WIDTH:.5f} 1/nm")
print(f"parabolic confinement energy g1 = {g1:.4f} eV")
print(f"4 alpha g1 = {4*ALPHA*g1:.4f} (no unit)")
print(f"square root of 1 + 4 alpha g1 = {np.sqrt(1+4*ALPHA*g1):.4f} (no unit)")
print(f"subband edge E1, formula = {e1:.4f} eV")
print(f"subband edge E1, grid = {levels0[0]:.4f} eV")
print(f"in-plane edge mass, formula = {m_par:.5f} m0")
print(f"in-plane edge mass, grid of 200 cells = {m_grid:.5f} m0")
print(f"mass shift from 100 to 200 cells = {m_grid-m_coarse:.1e} m0")
print(f"in-plane edge mass = {m_par*const.m_e:.3e} kg")
print(f"ratio to bulk mass = {m_par/M_BULK:.4f} (no unit)")
print(f"mass that sets the level, m(1+alpha E1) = {m_conf:.5f} m0")
print(f"overestimate m(1+2 alpha g1) = {m_over:.5f} m0")
print(f"grid mass for alpha = 0.001 1/eV, 5 nm = {m_parabolic:.5f} m0")
print(f"grid mass for a 50 nm film = {m_wide:.5f} m0")
print(f"mass at 4.7 nm = {m_thin:.5f} m0; at 5.3 nm = {m_thick:.5f} m0")
print("Neglected effects, rough typical parameters:")
for name, height, m_bar in barriers:
    e_b = barrier_energy(0.0, height, m_bar)
    m_b = edge_mass(lambda k: barrier_energy(k, height, m_bar))
    print(f"{name} barrier: height {height:.1f} eV, mass {m_bar:.3f} m0")
    print(f"  subband edge = {e_b:.4f} eV; in-plane mass = {m_b:.5f} m0")
print(f"field = {FIELD_MV_CM:.1f} MV/cm; drop = {field*WIDTH:.3f} eV")
print(f"  subband edge = {e_field:.4f} eV; in-plane mass = {m_field:.5f} m0")
print(f"fuller band: gap {GAP:.2f} eV, spin-orbit splitting {SPLIT:.2f} eV")
print(f"  its alpha near the bulk edge = {alpha_full:.3f} 1/eV")
print(f"  subband edge = {e_full:.4f} eV; in-plane mass = {m_full:.5f} m0")
print(f"filling: {DENSITY:.1e} 1/cm^2 at {TEMP:.0f} K; kT = {kt:.5f} eV")
print(f"  Fermi level above bulk edge = {fermi:.4f} eV")
print(f"  Fermi level above subband edge = {fermi-e1:.4f} eV")
print(f"  mass at the Fermi level = {mass_at(fermi):.5f} m0")
print(f"  mean mass of the carriers = {m_mean:.5f} m0")
print(f"second subband edge = {e2:.4f} eV; above Fermi = {e2-fermi:.4f} eV")
print(f"L valley: offset {L_OFFSET:.1f} eV, masses {ML:.1f} and {MT:.2f} m0")
print(f"  confinement mass along [001] = {1/inverse_mass[2, 2]:.4f} m0")
print(f"  L subband edge = {l_edge:.4f} eV; above Fermi = {l_edge-fermi:.4f} eV")
print("finished without a failed check")
```

Printed output:

```
hbar^2/(2 m0) = 0.038100 eV nm^2
bulk edge mass = 0.041 m0
alpha = 1.24 1/eV; effective gap 1/alpha = 0.8065 eV
film thickness = 5.0 nm; pi/L = 0.62832 1/nm
parabolic confinement energy g1 = 0.3669 eV
4 alpha g1 = 1.8196 (no unit)
square root of 1 + 4 alpha g1 = 1.6792 (no unit)
subband edge E1, formula = 0.2739 eV
subband edge E1, grid = 0.2739 eV
in-plane edge mass, formula = 0.06885 m0
in-plane edge mass, grid of 200 cells = 0.06885 m0
mass shift from 100 to 200 cells = 1.4e-06 m0
in-plane edge mass = 6.271e-32 kg
ratio to bulk mass = 1.6792 (no unit)
mass that sets the level, m(1+alpha E1) = 0.05492 m0
overestimate m(1+2 alpha g1) = 0.07830 m0
grid mass for alpha = 0.001 1/eV, 5 nm = 0.04103 m0
grid mass for a 50 nm film = 0.04137 m0
mass at 4.7 nm = 0.07171 m0; at 5.3 nm = 0.06636 m0
Neglected effects, rough typical parameters:
semiconductor-like barrier: height 0.5 eV, mass 0.075 m0
  subband edge = 0.1187 eV; in-plane mass = 0.05066 m0
oxide-like barrier: height 2.3 eV, mass 0.300 m0
  subband edge = 0.1320 eV; in-plane mass = 0.05106 m0
field = 0.5 MV/cm; drop = 0.250 eV
  subband edge = 0.2702 eV; in-plane mass = 0.06921 m0
fuller band: gap 0.74 eV, spin-orbit splitting 0.33 eV
  its alpha near the bulk edge = 1.193 1/eV
  subband edge = 0.2771 eV; in-plane mass = 0.06734 m0
filling: 5.0e+12 1/cm^2 at 300 K; kT = 0.02585 eV
  Fermi level above bulk edge = 0.4284 eV
  Fermi level above subband edge = 0.1545 eV
  mass at the Fermi level = 0.08456 m0
  mean mass of the carriers = 0.07783 m0
second subband edge = 0.7569 eV; above Fermi = 0.3286 eV
L valley: offset 0.5 eV, masses 1.2 and 0.13 m0
  confinement mass along [001] = 0.1850 m0
  L subband edge = 0.5813 eV; above Fermi = 0.1529 eV
finished without a failed check
```
